# The two-thirds rule for spin-orbit splitting at L in germanium

## Two orbitals and one spin

Take an electron that can occupy only two p orbitals, \(x'\) and \(y'\), both perpendicular to an axis \(z'\). Its spin-orbit energy is \(H_{so}=\lambda\,\mathbf L\cdot\mathbf S\), with \(\hbar=1\) and \(\lambda>0\) an energy. The combinations

\[
|\pm\rangle=\frac{x'\pm i y'}{\sqrt2}
\]

carry orbital angular momentum \(\pm1\) along \(z'\). The components \(L_{x'}\) and \(L_{y'}\) turn \(x'\) and \(y'\) into \(z'\) or into zero, and \(z'\) is not available. What remains is \(\lambda L_{z'}S_{z'}\), with \(L_{z'}=\pm1\) and \(S_{z'}=\pm\tfrac12\). The energy is \(+\lambda/2\) when orbital and spin moments are parallel and \(-\lambda/2\) when they are antiparallel, so the splitting is \(\lambda\).

If all three p orbitals are degenerate, the total angular momentum \(j\) is a good quantum number. Squaring \(\mathbf J=\mathbf L+\mathbf S\) gives

\[
\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right],
\]

which is \(\tfrac12\) for \(j=\tfrac32\) and \(-1\) for \(j=\tfrac12\). The splitting is \(\tfrac32\lambda\).

In a diamond-structure crystal the triplet is the valence top \(\Gamma_{25}'\), and the doublet is the upper valence level \(L_3'\), with \(z'\) along [111]. If both have the same \(\lambda\),

\[
\frac{\Delta_1}{\Delta_0}=\frac{\lambda}{3\lambda/2}=\frac23 .
\]

For germanium, \(\Delta_0=0.29\) eV gives \(\lambda=\Delta_1=2(0.29)/3=0.193\) eV. Two assumptions carry this estimate: that \(\lambda\) is the same at both points, and that \(z'\) may be ignored at L.

## The projection in full

The operator \(\mathbf L=-i\,\mathbf r\times\nabla\) gives zero on any function of \(r\) alone, so it acts on a p orbital \(f(r)x'\) as it acts on \(x'\). Differentiation gives

\[
\begin{aligned}
L_{x'}x'&=0, & L_{x'}y'&=iz',\\
L_{y'}x'&=-iz', & L_{y'}y'&=0,\\
L_{z'}x'&=iy', & L_{z'}y'&=-ix'.
\end{aligned}
\]

Let \(P\) project on \(x'\) and \(y'\). The first two lines contain no component inside this space, so \(PL_{x'}P=PL_{y'}P=0\). The third line gives \(L_{z'}|\pm\rangle=\pm|\pm\rangle\). Therefore

\[
PH_{so}P=\lambda\,(PL_{z'}P)\,S_{z'} .
\]

The states \(|+\uparrow\rangle\) and \(|-\downarrow\rangle\) form the pair at \(+\lambda/2\). The states \(|+\downarrow\rangle\) and \(|-\uparrow\rangle\) form the pair at \(-\lambda/2\). Time reversal exchanges the members of each pair.

The crystal has two atoms, A and B, per cell. Assume for now that orbitals on different atoms are orthogonal and that \(H_{so}\) acts within each atom. For Bloch combinations \(|u\rangle=(u_A+\eta u_B)/\sqrt2\) with \(|\eta|=1\),

\[
\langle u|H_{so}|v\rangle
=\frac{1+|\eta|^2}{2}\,\lambda(\mathbf L\cdot\mathbf S)_{uv}
=\lambda(\mathbf L\cdot\mathbf S)_{uv}.
\]

The two-atom state thus keeps the atomic \(\lambda\), provided that it is purely p-like.

## Are the two levels purely p-like?

Use one s and three p orbitals per atom, with nearest-neighbour hopping. The site energies are \(E_s,E_p\), and the hopping energies are \(V_{ss},V_{sp},V_\sigma,V_\pi\). For a bond along the unit vector \(\mathbf n_i\), the p-p hopping matrix is

\[
h_i=(V_\sigma-V_\pi)\,\mathbf n_i\mathbf n_i^T+V_\pi I .
\]

The four bonds satisfy \(\sum_i\mathbf n_i=0\) and \(\sum_i\mathbf n_i\mathbf n_i^T=\tfrac43I\). At \(\Gamma\) all bonds add with equal phase. The s-p hopping, proportional to \(\sum_i\mathbf n_i\), vanishes, and the p-p hopping is

\[
T_\Gamma=\tfrac43(V_\sigma-V_\pi)+4V_\pi=\frac{4V_\sigma+8V_\pi}{3}.
\]

The bonding triplet is \((u_A-u_B)/\sqrt2\), with energy \(E_p-T_\Gamma\).

At L, \(\mathbf k=(\pi/a)(1,1,1)\), where \(a\) is the cubic cell edge. The bond along [111] has phase \(3\pi/4\), and the other three have \(-\pi/4\). Absorb the first phase into the orbitals of atom B. The other bonds then enter with a factor \(-1\), so every hopping sum becomes twice the [111] term minus the sum at \(\Gamma\). The s-p hopping is \(2V_{sp}\mathbf n_1\), which points along \(z'\) and leaves \(x',y'\) free of s character. For these orbitals

\[
T_\perp=2V_\pi-\frac{4V_\sigma+8V_\pi}{3}
=-\frac{4V_\sigma+2V_\pi}{3}.
\]

For the parameters used below \(T_\perp\) is negative, so the lower combination is \((x'_A+x'_B)/\sqrt2\), and likewise for \(y'\). Its energy is

\[
E_3=E_p-\frac{4V_\sigma+2V_\pi}{3}.
\]

Inversion about the centre of the [111] bond exchanges the atoms and reverses p orbitals. This combination is therefore odd, as the label \(L_3'\) requires. In this model both levels are purely p-like, and the first-order ratio is \(2/3\).

## What the projection leaves out

Write the transverse part of the coupling with raising and lowering operators:

\[
\mathbf L\cdot\mathbf S=L_{z'}S_{z'}+\tfrac12(L_+S_-+L_-S_+).
\]

Since \(L_-|+\rangle=\sqrt2\,|z'\rangle\) up to a phase, \(|+\downarrow\rangle\) is coupled to \(|z'\uparrow\rangle\) with strength \(\lambda/\sqrt2\). The state \(|+\uparrow\rangle\) is not coupled, because neither its orbital nor its spin moment can be raised. The upper pair stays at \(+\lambda/2\), and only the lower pair moves.

A single p shell with \(z'\) lowered by \(D\geq0\) shows when this matters. The matrix for \(|+\downarrow\rangle,|z'\uparrow\rangle\) is

\[
\begin{pmatrix}-\lambda/2&\lambda/\sqrt2\\ \lambda/\sqrt2&-D\end{pmatrix}.
\]

Its trace is \(-(D+\lambda/2)\), and its eigenvalues differ by \(\sqrt{(D-\lambda/2)^2+2\lambda^2}\). Subtracting the upper eigenvalue from \(\lambda/2\) gives the splitting of the upper two pairs:

\[
\Delta(D)=\tfrac12\left[\tfrac32\lambda+D-
\sqrt{(D-\lambda/2)^2+2\lambda^2}\right].
\]

At \(D=0\) the root is \(\tfrac32\lambda\) and \(\Delta=0\): the two pairs merge into the \(j=\tfrac32\) quartet. For \(D\gg\lambda\) the root is approximately \(D-\lambda/2+\lambda^2/D\), so \(\Delta\simeq\lambda-\lambda^2/(2D)\). With \(\lambda=0.1933\) eV, the splitting is 0.099 eV at \(D=0.2\) eV, 0.173 eV at 1 eV and 0.190 eV at 5 eV. In this single shell, the rule therefore needs a crystal splitting much larger than \(\lambda\).

In the two-atom crystal, parity selects the partner. Matrix elements of \(H_{so}\) from \((x'_A+x'_B)/\sqrt2\) to \((z'_A-z'_B)/\sqrt2\) cancel between the atoms, while those to \((z'_A+z'_B)/\sqrt2\) add. The latter is odd and mixes with the odd s combination \((s_A-s_B)/\sqrt2\) to form the two \(L_2'\) levels.

The hopping at L is \(2V_{ss}-4V_{ss}=-2V_{ss}\) for s orbitals and \(2V_\sigma-T_\Gamma=(2V_\sigma-8V_\pi)/3\) for \(z'\). The s-\(z'\) hopping changes sign when the two orbitals exchange atoms, so its two contributions add to \(2V_{sp}\). In the order s, \(z'\), the odd block is

\[
M=\begin{pmatrix}
E_s+2V_{ss}&2V_{sp}\\
2V_{sp}&E_p+\frac{2V_\sigma-8V_\pi}{3}
\end{pmatrix}.
\]

Let \(E_n\) be its eigenvalues and \(w_n\) the \(z'\) weights of its eigenvectors. Second-order perturbation theory shifts the lower pair by \((\lambda^2/2)\sum_nw_n/(E_3-E_n)\). Subtracting this from the upper level gives

\[
\Delta_1=\lambda+\frac{\lambda^2}{2}\,g+O(\lambda^3),
\]

\[
g=\sum_n\frac{w_n}{E_n-E_3}
=\left[(M-E_3)^{-1}\right]_{z'z'} .
\]

An \(L_2'\) level above \(L_3'\) pushes the lower pair down and increases the splitting. One below has the opposite effect.

## Size of the correction

Take round model values, not fitted to germanium: \(E_s=-8\), \(E_p=0\), \(V_{ss}=-1.7\), \(V_{sp}=2.3\), \(V_\sigma=2.8\) and \(V_\pi=-0.7\), all in eV. Then \(E_3=-(11.2-1.4)/3=-3.267\) eV, and the \(L_2'\) levels lie at \(-12.69\) and \(5.02\) eV. The diagonal elements of \(M-E_3\) are \(-8.133\) and \(7.000\) eV, and the off-diagonal element is 4.6 eV. Inverting this matrix,

\[
g=\frac{-8.133}{(-8.133)(7.000)-(4.6)^2}
=0.104\ \text{eV}^{-1}.
\]

The correction is \((0.1933)^2(0.104)/2=0.0019\) eV, or 1% of \(\lambda\). Diagonalizing the full Hamiltonian of 16 spin-orbital states also gives \(\Delta_1=0.1953\) eV. The correction is positive here, unlike in the single shell, because the contribution of the upper \(L_2'\) level outweighs that of the lower one.

## Comparison with germanium

The measured quantity is a pair of optical transitions from the two split valence bands to a common conduction band. If both occur at the same wave vector, their separation is the valence splitting. The rough measured value is 0.20 eV. The predicted 0.193 eV is lower by 0.007 eV, or 3% of the measured value. An uncertainty of 0.005 eV in \(\Delta_0\) changes the prediction by 0.003 eV, and rounding the measured value to 0.01 eV leaves another 0.005 eV. At this precision the numbers agree, but they cannot confirm a 1% correction.

The transitions come from a stretch of the line between \(\Gamma\) and L. In the model, the upper valence splitting is 0.006 eV at one hundredth of the way to L, 0.167 eV at one tenth, 0.191 eV at one quarter and 0.195 eV at one half. From one quarter of the way onward, the sampled values lie within about 1% of \(\lambda\). For these parameters, the comparison does not require the transitions to sit at L itself.

The model bands are not those of germanium. Before spin-orbit coupling is added, their upper \(L_1\) level lies 2.3 eV above the valence top at \(\Gamma\), whereas the real indirect gap is roughly 0.7 eV. At L this error does not enter \(\Delta_1\), because parity forbids coupling between \(L_1\) and \(L_3'\). Between \(\Gamma\) and L that protection is absent, so the values along the line are indicative.

The assumption of equal \(\lambda\) is more delicate. Neighbouring orbitals in a real crystal overlap, which changes the normalization of the two-atom states. Let \(S_\sigma,S_\pi\) be the p-p overlaps. They add over bonds as the hoppings do, so the squared norms, relative to orthogonal orbitals, are

\[
N_\Gamma=1-\frac{4S_\sigma+8S_\pi}{3},\qquad
N_L=1-\frac{4S_\sigma+2S_\pi}{3}.
\]

If \(H_{so}\) is still taken to have only on-site matrix elements with an unchanged \(\lambda\), the coupling is simply divided by these norms, and to first order

\[
\frac{\Delta_1}{\Delta_0}=\frac23\,\frac{N_\Gamma}{N_L}.
\]

The illustrative values \(S_\sigma=-0.20\) and \(S_\pi=0.05\) give \(N_\Gamma=1.133\) and \(N_L=1.233\). The ratio falls to 0.613. With \(\Delta_0\) held at 0.29 eV, \(\Delta_1\) becomes 0.178 eV, which is 8% below the two-thirds value.

This example shows the direction of the effect, not its size in germanium. Free-atom germanium 4p orbitals placed 2.45 Å apart overlap more strongly. Hartree-Fock and density-functional calculations with triple- and quadruple-zeta basis sets give, for the occupied 4p orbital, \(S_\sigma\) of roughly \(-0.32\) to \(-0.35\) and \(S_\pi\) of roughly 0.26 to 0.28; each value shifts by up to about 0.03 with the basis set. The same formula then gives ratios of roughly 0.37 to 0.40. Spin-restricted Hartree-Fock with fractional occupations gives more diffuse orbitals and ratios down to about 0.3. These diffuse orbitals also overlap beyond nearest neighbours, and including the farther atoms brings the ratio to roughly 0.4 to 0.5. Both results are far below the rough measured ratio \(0.20/0.29=0.69\). Free-atom overlaps with a fixed \(\lambda\) therefore do not give a usable correction. One omitted term is comparable in size and opposite in sign. The tails of neighbouring orbitals must be orthogonal to the core p shells of each atom, and this changes the amplitude near the nucleus, where the coupling acts. A rough estimate with the same orbitals raises the coupling by about 5% at \(\Gamma\) and 25% at L and returns the ratio to about 0.56. Admixture of d orbitals and changes of orbital shape between \(\Gamma\) and L also alter the effective \(\lambda\), and they are not calculated here. Excitonic shifts of the optical transitions are left out as well. The angular algebra of pure p orbitals fixes the first-order factors \(\tfrac32\) and \(1\) that multiply \(\lambda\) at the two points, but it does not make \(\lambda\) the same at both. The close agreement therefore does not show that each neglected effect is small, since some of them may cancel. The numerical output lists the values for the model crystal and for the illustrative overlaps.

## Computed values

```
COMPARISON FOR GERMANIUM
input Delta0 = 0.29 eV
lambda = 0.1933 eV
Gamma upper level shift = +0.0967 eV
Gamma lower level shift = -0.1933 eV
L level shifts = -0.0967, +0.0967 eV
predicted Delta1 = 0.1933 eV
rough measured Delta1 (input) = 0.20 eV
prediction minus rough value = -0.0067 eV
relative difference = -3.3 %
Delta1 change for 0.005 eV in Delta0 = 0.0033 eV
ONE P SHELL, Z' LOWERED BY D
D = 0.0 eV: upper splitting = 0.0000 eV
D = 0.2 eV: upper splitting = 0.0989 eV
D = 1.0 eV: upper splitting = 0.1731 eV
D = 5.0 eV: upper splitting = 0.1895 eV
ROUND-PARAMETER SP3 CRYSTAL
Es, Ep = -8.0, 0.0 eV
Vss, Vsp = -1.7, 2.3 eV
Vpps, Vppp = 2.8, -0.7 eV
Gamma25' energy = -1.867 eV
L3' energy = -3.267 eV
L2' energies = -12.689, 5.022 eV
L1 energies = -8.787, 0.454 eV
weak-coupling Delta1/Delta0 = 0.66667
Delta0 from bands = 0.2900 eV
Delta1 from bands = 0.19525 eV
Delta1 to second order = 0.19528 eV
L2' mixing changes Delta1 by +0.00192 eV
UPPER VALENCE SPLITTING FROM GAMMA TO L
fraction 0.01: splitting = 0.0062 eV
fraction 0.10: splitting = 0.1674 eV
fraction 0.25: splitting = 0.1914 eV
fraction 0.50: splitting = 0.1947 eV
fraction 0.75: splitting = 0.1952 eV
fraction 1.00: splitting = 0.1953 eV
OVERLAP SENSITIVITY, FIRST ORDER
sigma, pi overlaps = -0.20, 0.05
norms at Gamma, L = 1.1333, 1.2333
Delta1/Delta0 with overlap = 0.6126
Delta1 with overlap = 0.1777 eV
change from two-thirds rule = -8.1 %
```
